\section*{How much does the ``instantly mixed'' assumption matter in a sputter depth profile?}

I am modelling the depth profile of an Sb delta layer in Si, sputtered with O$_2^+$ ions of 1000 eV. The marker sits at $z_0=$ 20 nm. The usual argument takes a surface layer of thickness $L$ that is homogenised instantly as it recedes. With $z$ the eroded depth, the normalised surface signal is then
\begin{equation}
S_0(z)=\frac1L\,\exp\!\left[-\frac{z-z_0+L}{L}\right],\qquad z>z_0-L,
\label{ideal}
\end{equation}
and zero before that. The peak is shifted by $L$ towards the surface, while the mean stays at $z_0$.

I can follow the algebra, but ``instantly'' bothers me. The ions that mix the layer are the same ions that remove it, so mixing must take some eroded depth too. Where exactly is the assumption used, and what changes first if I drop it?

\section*{Answer}

The assumption is used once, when the concentration at the surface is replaced by the average over the layer. If the layer mixes with a finite diffusivity $D$ while the surface recedes at speed $v$, the controlling number is
\begin{equation}
\varepsilon=\frac{vL}{D},
\label{eps}
\end{equation}
the mixing time $L^2/D$ divided by the time $L/v$ needed to erode one layer thickness. For small $\varepsilon$:
\begin{itemize}
\item the mean stays at $z_0$, to every order in $\varepsilon$;
\item the decay length of the tail drops from $L$ to $L(1-\varepsilon/6)$;
\item the peak moves back towards $z_0$ by $L(\varepsilon/\pi^2)\ln(2\pi^2/\varepsilon)$.
\end{itemize}
With the model parameters given below, $\varepsilon=$ 0.320. The tail then shortens by 0.107 nm and the peak moves by 0.267 nm.

\subsection*{Where the assumption enters}

Let $x$ be the depth below the current surface and $C(x,z)$ the marker concentration divided by the marker's areal density, so that $C$ has the unit of inverse length. The marker enters the layer when $z=z_0-L$ and leaves through the surface. Counting marker atoms gives
\begin{equation}
\frac{d}{dz}\int_0^L C\,dx=\delta(z-z_0+L)-C(0,z).
\label{budget}
\end{equation}
This budget holds for any mixing inside the layer, but it contains two unknowns: the content of the layer and the surface value. Instant mixing closes it by setting
\begin{equation}
C(0,z)=\frac1L\int_0^L C\,dx .
\label{closure}
\end{equation}
The surface value then obeys $L\,dC/dz=-C$ after a jump to $1/L$, which is \eqref{ideal}. So \eqref{closure} is the step to replace.

\subsection*{A layer that mixes at a finite rate}

I keep the other premises: $L$ and $v$ are constant, the atomic density is the same everywhere, and Sb is removed and detected in proportion to its surface concentration, with the same removal probability per surface atom as Si. Relocations inside the layer are described by a constant $D$, and they carry no atoms across $x=0$ or $x=L$.

Seen from the receding surface, the solid drifts towards $x=0$ at speed $v$. Define
\begin{equation}
u=\frac{z-z_0+L}{L},\qquad y=\frac xL,\qquad c=LC .
\end{equation}
Drift and diffusion give, for $0<y<1$,
\begin{equation}
\frac{\partial c}{\partial u}=\frac1\varepsilon\frac{\partial^2c}{\partial y^2}+\frac{\partial c}{\partial y}.
\label{pde}
\end{equation}
At the surface, sputtering removes the flux $c(0,u)$, which the drift already supplies, so the diffusive part vanishes. At the lower edge the total flux must equal the arriving marker:
\begin{equation}
\left.\frac{\partial c}{\partial y}\right|_{y=0}=0,\qquad
\left.\left(\frac1\varepsilon\frac{\partial c}{\partial y}+c\right)\right|_{y=1}=\delta(u).
\label{bc}
\end{equation}
The layer contains no marker before $u=0$. The signal is $S(z)=g(u)/L$ with $g(u)=c(0,u)$.

Take the Laplace transform $G(p)=\int_0^\infty g\,e^{-pu}\,du$ and set $q=\sqrt{\varepsilon^2/4+\varepsilon p}$. The solution with zero slope at the surface is
\begin{equation}
\tilde c(y)=G\,e^{-\varepsilon y/2}\left[\cosh qy+\frac{\varepsilon}{2q}\sinh qy\right].
\end{equation}
The condition at $y=1$ fixes $G$:
\begin{equation}
\frac1G=e^{-\varepsilon/2}\left[\cosh q+\left(\frac q\varepsilon+\frac{\varepsilon}{4q}\right)\sinh q\right].
\label{G}
\end{equation}

\subsection*{The first correction}

To first order in $\varepsilon$, the bracket in \eqref{G} is
\begin{equation}
1+p+\varepsilon\left(\frac12+\frac p2+\frac{p^2}{6}\right).
\end{equation}
Multiplying by $e^{-\varepsilon/2}\simeq1-\varepsilon/2$ cancels the first two terms in the parentheses and leaves
\begin{equation}
\frac1G=1+p+\frac{\varepsilon}{6}\,p^2+O(\varepsilon^2).
\label{first}
\end{equation}
For $\varepsilon=0$ this is the transform of $e^{-u}$, the instantly mixed result. The last term is the correction, and three consequences follow.

\textbf{Tail.} The zero of \eqref{first} that starts at $p=-1$ moves to $p=-(1+\varepsilon/6)$. The decay length is therefore
\begin{equation}
\lambda=L\left(1-\frac\varepsilon6\right)+O(\varepsilon^2).
\label{tail}
\end{equation}
Slower mixing makes the tail steeper. The budget \eqref{budget} shows why: if everything decays as $e^{-su}$, the surface value is $s$ times the layer average. With $s=1+\varepsilon/6$ the surface is richer in Sb than the average, because clean Si keeps arriving from below, and the layer empties faster.

\textbf{Mean.} Expanding $G$ in powers of $p$ gives $\langle u\rangle=1$, hence $\langle z\rangle=z_0$. This needs no small $\varepsilon$. Feed the layer at a constant unit rate instead of with a pulse: then $c=1$ satisfies \eqref{pde} and \eqref{bc}, and the layer holds one unit of marker. In a steady flow the content equals the feed rate times the mean residence, so the mean residence is 1 whatever the value of $D$.

\textbf{Width.} The second derivative of $G$ at $p=0$ gives the variance of the signal,
\begin{equation}
\sigma^2=\frac{2L^2}{\varepsilon^2}\left(\varepsilon-1+e^{-\varepsilon}\right)=L^2\left(1-\frac\varepsilon3+\dots\right),
\label{var}
\end{equation}
so that $\sigma=L(1-\varepsilon/6)$ to first order.

\subsection*{The peak needs more care}

The instantly mixed signal jumps to its maximum at $u=0$. With finite $D$ the marker must first diffuse up to the surface, so the jump becomes a steep rise. An expansion at fixed $p$ does not resolve that rise, and the full transform is needed.

Setting $q=i\beta$ in \eqref{G}, the poles of $G$ satisfy
\begin{equation}
\cot\beta_n=\frac{\beta_n}{\varepsilon}-\frac{\varepsilon}{4\beta_n},\qquad
s_n=\frac{\beta_n^2+\varepsilon^2/4}{\varepsilon},
\label{modes}
\end{equation}
with one root $\beta_n$ between $n\pi$ and $(n+1)\pi$ for $n=0,1,2,\dots$, and the pole at $p=-s_n$. At a root, $\sin\beta_n=(-1)^n\beta_n/s_n$. Using this in the derivative of $1/G$ gives the residues, and
\begin{equation}
g(u)=\sum_{n=0}^\infty(-1)^nA_n\,e^{-s_nu},\qquad
A_n=\frac{2\beta_n^2\,e^{\varepsilon/2}}{\varepsilon(1+s_n)} .
\label{series}
\end{equation}
As $\varepsilon\to0$, the $n=0$ term tends to $e^{-u}$. For $n\ge1$, $\beta_n\to n\pi$ and $A_n\to2$, so these terms die out over a depth of order $\varepsilon L$. Near the maximum the first two terms give
\begin{equation}
g(u)\simeq e^{-u}-2e^{-\pi^2u/\varepsilon}.
\end{equation}
Setting the derivative to zero,
\begin{equation}
e^{-u}=\frac{2\pi^2}{\varepsilon}\,e^{-\pi^2u/\varepsilon}
\quad\Longrightarrow\quad
u_{\rm pk}\simeq\frac{\varepsilon}{\pi^2}\ln\frac{2\pi^2}{\varepsilon}.
\label{peak}
\end{equation}
At this point the slope of the $n=2$ term is smaller than that of the $n=0$ term by a factor of order $\varepsilon^3$, so dropping it does not affect the leading result. The peak lies at $z_0-L+Lu_{\rm pk}$. The logarithm makes this correction larger than the one in the tail as $\varepsilon\to0$.

\subsection*{How large is it for your profile?}

We need $v/D$. Let each O$_2^+$ ion remove $Y$ target atoms and cause $N$ relocations in the layer, each with mean square displacement $r^2$ along the depth axis. For ion flux $J$ and atomic density $n_a$, the surface recedes at $v=JY/n_a$. The layer has $n_aL$ atoms per area, so each atom is relocated at the rate $JN/(n_aL)$. In one dimension, $D$ is half this rate times $r^2$:
\begin{equation}
D=\frac{JNr^2}{2n_aL}\quad\Longrightarrow\quad
\varepsilon=\frac{2YL^2}{Nr^2}.
\label{epsion}
\end{equation}
The flux cancels. With the other parameters fixed, changing the beam current changes the duration of the profile but not its distortion in depth.

For a model of your profile I assume $L=$ 2 nm, $Y=$ 0.5, $N=$ 50 and $r=$ 0.5 nm. The ion energy enters through these four parameters. Equation \eqref{epsion} then gives $\varepsilon=$ 0.320. In the table, the first-order column uses \eqref{tail}, \eqref{peak} and $\sigma=L(1-\varepsilon/6)$; the finite-$D$ column uses \eqref{var}, \eqref{modes} and the maximum of \eqref{series}. All entries are in nm.

\begin{center}
\begin{tabular}{lccc}
\hline
 & instant mixing & first correction & finite $D$ \\
\hline
mean position & 20.000 & 20.000 & 20.000 \\
peak position & 18.000 & 18.267 & 18.261 \\
tail decay length & 2.000 & 1.893 & 1.898 \\
standard deviation $\sigma$ & 2.000 & 1.893 & 1.899 \\
\hline
\end{tabular}
\end{center}

In each row the last two columns differ by less than one hundredth of a nanometre. These are results of the model with its assumed parameters, not measured properties of Sb in Si.

The correction matters if you recover the marker depth from the peak. For instant mixing, peak position plus tail decay length equals $z_0$. Here the same sum overshoots $z_0$ by 0.159 nm, because the peak has moved deeper by more than the tail has shortened. The mean of the whole signal has no such error under the premises above. To find the marker depth, integrate the profile; to estimate $L$ from the tail, divide the measured decay length by $1-\varepsilon/6$.